# Electronic friction at the end and in the bulk of a chain: test program

```python
"""Electronic friction from modulating one onsite energy of a half-filled chain.

Result under test: friction = 2 pi hbar F^2 rho^2 (two spins), where F is the
slope of the onsite energy with ion position and rho is the local density of
states per spin at the Fermi energy. The value at the end of a semi-infinite
chain is four times that of an infinite chain, if there is no static offset.
Tests use hopping = hbar = 1 and one spin; the example uses eV, nm and fs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

PI = np.pi


def chain_states(n_sites, site=1, offset=0.0, alternation=0.0):
    onsite = np.zeros(n_sites)
    onsite[site - 1] = offset
    signs = (-1.0) ** np.arange(n_sites - 1)
    return eigh_tridiagonal(onsite, -(1.0 + alternation * signs))


def pulse(times, height, width):
    return height * np.exp(-times**2 / (2 * width**2))


def absorbed_energy(site, height=0.05, width=20.0, offset=0.0,
                    alternation=0.0, n_sites=400, step=0.25):
    """Propagate every occupied orbital while one onsite energy is pulsed."""
    energies, states = chain_states(n_sites, site, offset, alternation)
    on_site = states[site - 1]
    n_occ = n_sites // 2
    orbitals = np.eye(n_sites, n_occ, dtype=complex)
    phases = np.exp(-1j * energies * step)[:, None]
    times = np.arange(-5 * width, 5 * width + step / 2, step)
    for shift in pulse(times, height, width):
        kick = (np.exp(-1j * shift * step) - 1) * (on_site @ orbitals)
        orbitals += on_site[:, None] * kick[None, :]
        orbitals *= phases
    occupation = np.sum(np.abs(orbitals)**2, axis=1)
    return energies @ occupation - energies[:n_occ].sum()


def rho_offset(shift, at_end):
    if at_end:
        return 1 / (PI * (1 + shift**2))
    return 2 / (PI * (4 + shift**2))


def friction_work(at_end, height=0.05, width=20.0, offset=0.0):
    """Integral of friction times squared speed, from the derived formula."""
    times = np.linspace(-6 * width, 6 * width, 6001)
    shift = pulse(times, height, width)
    speed = -times / width**2 * shift
    power = PI * rho_offset(offset + shift, at_end)**2 * speed**2
    return power.sum() * (times[1] - times[0])


def close(value, target, tolerance):
    return abs(value / target - 1) < tolerance


# --- local densities of states: diagonalization against closed forms ---
def rho_bulk(energy):
    return 1 / (PI * np.sqrt(4 - energy**2))


def rho_end(energy):
    return np.sqrt(4 - energy**2) / (2 * PI)


levels, vectors = chain_states(1000)


def rho_numeric(site, energy, smear=0.02):
    weight = np.exp(-(levels - energy)**2 / (2 * smear**2))
    return vectors[site - 1]**2 @ weight / (smear * np.sqrt(2 * PI))


for energy in (0.0, 0.8):
    assert close(rho_numeric(1, energy), rho_end(energy), 2e-3)
    assert close(rho_numeric(500, energy), rho_bulk(energy), 2e-3)
    k = np.arccos(-energy / 2)
    for site in (2, 3, 4):
        formula = np.sin(site * k)**2 / (PI * np.sin(k))
        # smearing averages the curved density over a width of 0.02
        assert abs(rho_numeric(site, energy) - formula) < 2e-3
filling = np.sum(vectors[:, :500]**2, axis=1)
assert np.allclose(filling, 0.5, atol=1e-10)

# --- real-time absorbed energy against friction ---
# 2 to 3 percent allows for the finite pulse duration
work_end = absorbed_energy(1)
work_even = absorbed_energy(150)
work_odd = absorbed_energy(151)
work_2 = absorbed_energy(2)
work_3 = absorbed_energy(3)
assert close(work_end, friction_work(True), 0.02)
assert close(work_even, friction_work(False), 0.02)
assert close(work_odd, friction_work(False), 0.02)
assert close(work_end / work_even, 4, 0.03)
assert work_2 / work_even < 0.02
assert close(work_3 / work_even, 4, 0.03)
off_end = absorbed_energy(1, offset=0.5)
off_bulk = absorbed_energy(200, offset=0.5)
assert close(off_end, friction_work(True, offset=0.5), 0.02)
assert close(off_bulk, friction_work(False, offset=0.5), 0.02)
large_end = absorbed_energy(1, height=0.5)
assert close(large_end, friction_work(True, height=0.5), 0.03)

# --- a gap from alternating bonds suppresses friction ---
gap_alternation = 0.05
gap_test = 4 * gap_alternation
ring = np.zeros((200, 200))
for i in range(200):
    bond = -(1 + gap_alternation * (-1)**i)
    ring[i, (i + 1) % 200] = ring[(i + 1) % 200, i] = bond
ring_levels = np.linalg.eigvalsh(ring)
assert close(ring_levels[100] - ring_levels[99], gap_test, 1e-8)
work_gap = absorbed_energy(200, alternation=gap_alternation)
assert abs(work_gap) / work_even < 0.01


# --- friction when several sites are shifted and modulated ---
def friction_many(onsite, slopes, at_end):
    """One-spin friction; outgoing leads continue the chain at zero energy."""
    size = len(onsite)
    matrix = np.diag(onsite).astype(complex)
    matrix -= np.eye(size, k=1) + np.eye(size, k=-1)
    matrix[-1, -1] -= 1j
    if not at_end:
        matrix[0, 0] -= 1j
    green = np.linalg.inv(-matrix)
    density = 1j * (green - green.conj().T) / (2 * PI)
    product = np.diag(slopes) @ density
    return PI * np.trace(product @ product).real


SIZE, CENTRE = 41, 20
distance_end = np.arange(SIZE)
distance_bulk = np.abs(np.arange(SIZE) - CENTRE)
share = 0.3
slopes_test = np.where(distance_bulk == 0, 1.0,
                       np.where(distance_bulk == 1, share, 0.0))
many = friction_many(np.zeros(SIZE), slopes_test, False)
# forward and backward scattering amplitudes of the Fermi waves
waves = ((1 + 2 * share)**2 + (1 - 2 * share)**2) / 2
assert close(many, waves / (4 * PI), 1e-9)

# --- worked example: rough values for a lithium ion by a gold chain ---
hopping = 1.0        # eV
spacing = 0.27       # nm
distance = 0.30      # nm
screening = 0.10     # nm
kinetic = 1.0        # eV
temperature = 300.0  # K
mass_u = 6.94        # atomic mass units
hbar = const.hbar / const.e * 1e15
coulomb = const.e / (4 * PI * const.epsilon_0) * 1e9
mass = mass_u * const.atomic_mass / const.e * 1e12
thermal = const.k * temperature / const.e


def potential(height, along):
    """Electron energy in the screened field of a singly charged ion."""
    r = np.sqrt(height**2 + along**2)
    return -coulomb / r * np.exp(-r / screening)


def slope(height, along):
    r = np.sqrt(height**2 + along**2)
    radial = coulomb * np.exp(-r / screening) * (1 / r**2 + 1 / (r * screening))
    return radial * height / r


for along in (0.0, spacing):
    h = 1e-5
    numeric = (potential(distance + h, along)
               - potential(distance - h, along)) / (2 * h)
    assert close(slope(distance, along), numeric, 1e-6)

F = slope(distance, 0.0)
offset = potential(distance, 0.0)
neighbour_share = slope(distance, spacing) / F
gamma_bulk = hbar * F**2 / (2 * PI * hopping**2)
gamma_end = 2 * hbar * F**2 / (PI * hopping**2)
atomic_friction = hbar / (const.value("Bohr radius") * 1e9)**2
speed = np.sqrt(2 * kinetic / mass)
passage = screening / speed
quantum = hbar / passage
echo_depth = passage * hopping / hbar


def example_friction(at_end, with_offset, with_neighbours, all_static=False):
    index = distance_end if at_end else distance_bulk
    along = index * spacing
    static = potential(distance, along) / hopping
    slopes = slope(distance, along) / hopping
    if not all_static:
        static = np.where(index == 0, static, 0.0)
    if not with_offset:
        static = np.zeros(SIZE)
    if not with_neighbours:
        slopes = np.where(index == 0, slopes, 0.0)
    return 2 * hbar * friction_many(static, slopes, at_end)


def example_ratio(*options):
    return example_friction(True, *options) / example_friction(False, *options)


assert close(example_friction(True, False, False), gamma_end, 1e-9)
assert close(example_friction(False, False, False), gamma_bulk, 1e-9)
ratio_offset = example_ratio(True, False)
w = offset / hopping
assert close(ratio_offset, ((4 + w**2) / (2 * (1 + w**2)))**2, 1e-9)
ratio_neighbours = example_ratio(False, True)
full_end = example_friction(True, True, True, True)
full_bulk = example_friction(False, True, True, True)


def thermal_friction(rho):
    scale = thermal / hopping

    def integrand(x):
        return rho(x * scale)**2 / (4 * np.cosh(x / 2)**2)
    return quad(integrand, -40, 40, points=[0])[0]


def frequency_friction(rho):
    q = quantum / hopping
    return quad(lambda e: rho(e) * rho(e + q), -q, 0)[0] / q


ratio_thermal = thermal_friction(rho_end) / thermal_friction(rho_bulk)
ratio_frequency = frequency_friction(rho_end) / frequency_friction(rho_bulk)
expansion = 4 * (1 - PI**2 * (thermal / hopping)**2 / 6)
assert close(ratio_thermal, expansion, 1e-4)
assert close(ratio_frequency, 4, 0.01)
# the same product of gap and pulse width as in the propagated chain
gap_example = gap_test * 20.0 * quantum

print("TESTS (hopping = hbar = 1, one spin, pulse width 20)")
print(f"pulse height: {0.05:.2f} hopping; chain length: {400} sites")
print(f"density of states, end: {rho_numeric(1, 0):.5f} per hopping")
print(f"density of states, bulk: {rho_numeric(500, 0):.5f} per hopping")
print(f"absorbed energy, end: {work_end:.4e} hopping")
print(f"friction formula, end: {friction_work(True):.4e} hopping")
print(f"absorbed energy, site 150: {work_even:.4e} hopping")
print(f"absorbed energy, site 151: {work_odd:.4e} hopping")
print(f"friction formula, bulk: {friction_work(False):.4e} hopping")
print(f"absorbed ratio end/site 150: {work_end / work_even:.4f}")
print(f"absorbed ratio site 2/site 150: {work_2 / work_even:.2e}")
print(f"absorbed ratio site 3/site 150: {work_3 / work_even:.4f}")
print(f"absorbed ratio end/bulk, offset 0.5: {off_end / off_bulk:.4f}")
print(f"formula ratio for that pulse: "
      f"{friction_work(True, offset=0.5) / friction_work(False, offset=0.5):.4f}")
print(f"gap of alternating chain: {gap_test:.3f} hopping")
print(f"absorbed ratio gapped/uniform (Gaussian pulse, digits limited by rounding): {work_gap / work_even:.1e}")
print("EXAMPLE (rough inputs: lithium ion beside a gold chain)")
print(f"hopping: {hopping:.2f} eV; ion kinetic energy: {kinetic:.2f} eV")
print(f"spacing: {spacing:.2f} nm; ion distance: {distance:.2f} nm")
print(f"screening length: {screening:.2f} nm; ion mass: {mass_u:.2f} u")
print(f"hbar: {hbar:.5f} eV fs; Coulomb constant: {coulomb:.5f} eV nm")
print(f"ion mass: {mass:.4e} eV fs^2/nm^2")
print(f"onsite slope F: {F:.4f} eV/nm")
print(f"friction, bulk: {gamma_bulk:.4f} eV fs/nm^2")
print(f"friction, end: {gamma_end:.4f} eV fs/nm^2")
print(f"friction, bulk: {gamma_bulk / atomic_friction:.3e} atomic units")
print(f"friction, end: {gamma_end / atomic_friction:.3e} atomic units")
print(f"ion speed: {speed:.4e} nm/fs")
print(f"stopping force, bulk: {gamma_bulk * speed:.3e} eV/nm")
print(f"stopping force, end: {gamma_end * speed:.3e} eV/nm")
print(f"velocity-damping time, bulk: {mass / gamma_bulk / 1000:.2f} ps")
print(f"velocity-damping time, end: {mass / gamma_end / 1000:.2f} ps")
print("NEGLECTED EFFECTS IN THE EXAMPLE")
print(f"static offset of facing atom: {offset:.4f} eV")
print(f"end/bulk ratio with that offset: {ratio_offset:.3f}")
print(f"nearest-neighbour slope / F: {neighbour_share:.4f}")
print(f"end/bulk ratio with neighbour slopes: {ratio_neighbours:.3f}")
print(f"friction with full ion potential, end: {full_end:.4f} eV fs/nm^2")
print(f"friction with full ion potential, bulk: {full_bulk:.4f} eV fs/nm^2")
print(f"end/bulk ratio with full ion potential: {full_end / full_bulk:.3f}")
print(f"temperature: {temperature:.0f} K; thermal energy: {thermal:.5f} eV")
print(f"end/bulk ratio at that temperature: {ratio_thermal:.4f}")
print(f"passage time, screening length/speed: {passage:.2f} fs")
print(f"hbar/passage time: {quantum:.4f} eV")
print(f"end/bulk ratio at that quantum: {ratio_frequency:.4f}")
print(f"depth with echo time equal to passage: {echo_depth:.1f} sites")
print(f"gap matching the gapped test: {gap_example:.3f} eV")
print("every check passed")
```

Running it gives:

```
TESTS (hopping = hbar = 1, one spin, pulse width 20)
pulse height: 0.05 hopping; chain length: 400 sites
density of states, end: 0.31829 per hopping
density of states, bulk: 0.15916 per hopping
absorbed energy, end: 3.5190e-05 hopping
friction formula, end: 3.5200e-05 hopping
absorbed energy, site 150: 8.8143e-06 hopping
absorbed energy, site 151: 8.8146e-06 hopping
friction formula, bulk: 8.8116e-06 hopping
absorbed ratio end/site 150: 3.9924
absorbed ratio site 2/site 150: 2.92e-06
absorbed ratio site 3/site 150: 3.9729
absorbed ratio end/bulk, offset 0.5: 2.8063
formula ratio for that pulse: 2.8017
gap of alternating chain: 0.200 hopping
absorbed ratio gapped/uniform (Gaussian pulse, digits limited by rounding): 3.4e-07
EXAMPLE (rough inputs: lithium ion beside a gold chain)
hopping: 1.00 eV; ion kinetic energy: 1.00 eV
spacing: 0.27 nm; ion distance: 0.30 nm
screening length: 0.10 nm; ion mass: 6.94 u
hbar: 0.65821 eV fs; Coulomb constant: 1.43996 eV nm
ion mass: 7.1928e+04 eV fs^2/nm^2
onsite slope F: 3.1863 eV/nm
friction, bulk: 1.0635 eV fs/nm^2
friction, end: 4.2542 eV fs/nm^2
friction, bulk: 4.525e-03 atomic units
friction, end: 1.810e-02 atomic units
ion speed: 5.2731e-03 nm/fs
stopping force, bulk: 5.608e-03 eV/nm
stopping force, end: 2.243e-02 eV/nm
velocity-damping time, bulk: 67.63 ps
velocity-damping time, end: 16.91 ps
NEGLECTED EFFECTS IN THE EXAMPLE
static offset of facing atom: -0.2390 eV
end/bulk ratio with that offset: 3.682
nearest-neighbour slope / F: 0.1835
end/bulk ratio with neighbour slopes: 3.478
friction with full ion potential, end: 4.1674 eV fs/nm^2
friction with full ion potential, bulk: 1.2532 eV fs/nm^2
end/bulk ratio with full ion potential: 3.325
temperature: 300 K; thermal energy: 0.02585 eV
end/bulk ratio at that temperature: 3.9956
passage time, screening length/speed: 18.96 fs
hbar/passage time: 0.0347 eV
end/bulk ratio at that quantum: 3.9992
depth with echo time equal to passage: 28.8 sites
gap matching the gapped test: 0.139 eV
every check passed
```
